\section*{Which step limits oxygen uptake by a perovskite memory oxide, and how wrong can a one-step rate law be?}

I model an oxygen-deficient perovskite oxide film for a memory cell, annealed in oxygen at fixed temperature. A surface site $s$ holds up to two oxygen atoms, $V$ is an oxygen vacancy in the film and $\mathrm{O_L}$ is a lattice oxygen. With charges left out of the notation, the mechanism is
\begin{align*}
\text{1, adsorption:}\quad & \mathrm{O_2} + s \rightleftharpoons \mathrm{O_2}s\\
\text{2, dissociation:}\quad & \mathrm{O_2}s \rightleftharpoons \mathrm{(O,O)}s\\
\text{3, first incorporation:}\quad & \mathrm{(O,O)}s + V \rightleftharpoons \mathrm{O}s + \mathrm{O_L}\\
\text{4, second incorporation:}\quad & \mathrm{O}s + V \rightleftharpoons s + \mathrm{O_L}
\end{align*}
The two atoms of a pair stay on their site until they enter the film. The activities of vacancies, lattice oxygen and electrons are held fixed and are absorbed in the rate constants, so every step is first order in the surface species. The three intermediates are trace species, and I set the fraction of bare sites to one.

The oxygen activity is $a=p/p^\circ$ with $p^\circ=1$ bar, and here $a=$ 0.2. The forward constants $k_i$ and the equilibrium constants $K_i=k_i/k_{-i}$ are assumed parameters of the model:

\begin{center}
\begin{tabular}{lcc}
Step & $k_i$ (s$^{-1}$) & $K_i$\\ \hline
1 & 40 & 0.02\\
2 & 1500 & 2\\
3 & 500 & 0.5\\
4 & 5000 & 1000
\end{tabular}
\end{center}

Step 1 has the smallest forward rate constant. May I call it rate-determining and treat the other steps as equilibrated? How large can the error of such a one-step rate law become?

\section*{Answer}

Step 1 is the wrong choice here. The steps have to be compared by their resistances, which combine each rate constant with the equilibria before it. Let $P_0=1$ and $P_i=K_1K_2\cdots K_i$, and define
\begin{equation}
R_i=\frac{1}{P_{i-1}k_i}=\frac{1}{K_1\cdots K_{i-1}\,k_i}.
\end{equation}
For $n$ steps in sequence, the steady net rate per site is
\begin{equation}
r=k\left(a-\frac{1}{P_n}\right),\qquad \frac1k=\sum_{i=1}^{n}R_i .
\end{equation}
It counts $\mathrm{O_2}$ molecules and is positive for uptake. The control coefficient of step $i$ is the logarithmic sensitivity of the rate to $k_i$, with $a$, all equilibrium constants and the other forward constants fixed. The reverse constant $k_{-i}$ then changes in proportion to $k_i$. The coefficients are
\begin{equation}
X_i=\left(\frac{\partial\ln |r|}{\partial\ln k_i}\right)_{K}=\frac{R_i}{\sum_j R_j},\qquad \sum_{i=1}^{n}X_i=1 .
\end{equation}
If the step with the largest $X_i$ is taken as rate-determining, the one-step rate exceeds the steady rate in magnitude by the factor
\begin{equation}
\frac{r_{\text{one-step}}}{r}=\frac{1}{X_{\max}},\qquad 1\le\frac{1}{X_{\max}}\le n .
\end{equation}

Your parameters give:

\begin{center}
\begin{tabular}{lcc}
Step & $R_i$ (s) & $X_i$\\ \hline
1 & 0.0250 & 0.211\\
2 & 0.0333 & 0.282\\
3 & 0.0500 & 0.423\\
4 & 0.0100 & 0.0845
\end{tabular}
\end{center}

The steady rate of the model is 1.27 s$^{-1}$. Step 3 has the largest control coefficient. Taking it as rate-determining gives 3.00 s$^{-1}$, too high by a factor of 2.37. Taking step 1 gives 6.00 s$^{-1}$, too high by a factor of 4.73. The second factor is larger than $n=4$, because $X_1<1/4$; the bound holds for the step with the largest $X_i$.

Here are two derivations. The first eliminates the coverages from the rate equations. The second obtains the rate constant as the minimum of a quadratic form.

\subsection*{Derivation 1: eliminating the coverages}

Let $\theta_i$ be the coverage of the intermediate formed in step $i$, for $1\le i\le n-1$. To write all steps alike, set $\theta_0=a$ for the gas side and $\theta_n=1$ for the bare sites released by the last step. At steady state no intermediate accumulates, so every step carries the same net rate:
\begin{equation}
r=k_i\theta_{i-1}-\frac{k_i}{K_i}\theta_i,\qquad i=1,\dots,n .
\end{equation}
Divide this equation by $k_iP_{i-1}$ and use $P_i=K_iP_{i-1}$:
\begin{equation}
rR_i=\frac{\theta_{i-1}}{P_{i-1}}-\frac{\theta_i}{P_i}.
\end{equation}
When the $n$ equations are added, each intermediate appears once with a plus sign and once with a minus sign. The two ends remain:
\begin{equation}
r\sum_{i=1}^{n}R_i=\frac{\theta_0}{P_0}-\frac{\theta_n}{P_n}=a-\frac1{P_n}.
\end{equation}
This is the rate law with $1/k=\sum_iR_i$.

For the control coefficients, take $a\ne1/P_n$, so that the rate is not zero. At fixed equilibrium constants $k_i$ occurs in $R_i$ and in no other resistance, and $\partial R_i/\partial\ln k_i=-R_i$. The driving term $a-1/P_n$ does not change. Hence
\begin{equation}
X_i=-\frac{\partial}{\partial\ln k_i}\ln\sum_jR_j=\frac{R_i}{\sum_jR_j},
\end{equation}
and the sum over $i$ is one.

Now let step $m$ be the rate-determining step. The one-step approximation equilibrates all the others, $\theta_j=K_j\theta_{j-1}$ for $j\ne m$. Going forward from the gas gives $\theta_{m-1}=P_{m-1}a$. Going backward from the bare sites gives $\theta_m=P_m/P_n$. The net rate of step $m$ is then
\begin{equation}
r_m=k_m\left(\theta_{m-1}-\frac{\theta_m}{K_m}\right)=k_mP_{m-1}\left(a-\frac1{P_n}\right)=\frac{1}{R_m}\left(a-\frac1{P_n}\right).
\end{equation}
Dividing by the steady rate gives
\begin{equation}
\frac{r_m}{r}=\frac{\sum_jR_j}{R_m}=\frac1{X_m}.
\end{equation}
All $R_i$ are positive, so $X_m\le1$ and the approximation does not underestimate the magnitude of the rate. If $m$ has the largest coefficient, then $1=\sum_iX_i\le nX_{\max}$, which gives $1/X_{\max}\le n$. Equality requires all resistances to be equal.

\subsection*{Derivation 2: a minimum principle}

This route starts again from the rate laws. Define the conductance $G_i=k_iP_{i-1}$, so that $R_i=1/G_i$, and the scaled activity
\begin{equation}
v_i=\frac{\theta_i/P_i-1/P_n}{a-1/P_n},\qquad v_0=1,\quad v_n=0,
\end{equation}
again with $a\ne1/P_n$. Write $\Delta_i=v_{i-1}-v_i$ for the drop across step $i$. The drops add up to one, and the net rate of step $i$ is
\begin{equation}
r_i=G_i\Delta_i\left(a-\frac1{P_n}\right).
\end{equation}
For any profile with these end values, consider the quadratic form
\begin{equation}
D(v)=\sum_{i=1}^{n}G_i\Delta_i^2 .
\end{equation}
Its derivative with respect to an intermediate value is
\begin{equation}
\frac{\partial D}{\partial v_i}=2\left(G_{i+1}\Delta_{i+1}-G_i\Delta_i\right).
\end{equation}
This vanishes when steps $i$ and $i+1$ have equal net rates, which is the steady-state condition for intermediate $i$. Since all $G_i$ are positive, $D$ is strictly convex in the intermediate values, and the steady profile is its minimum. There $G_i\Delta_i$ has one common value, $r/(a-1/P_n)=k$, and therefore
\begin{equation}
D_{\min}=k\sum_{i=1}^{n}\Delta_i=k .
\end{equation}

\textbf{Value of the minimum.} The Cauchy--Schwarz inequality gives, for every allowed profile,
\begin{equation}
1=\left(\sum_i\sqrt{R_i}\,\frac{\Delta_i}{\sqrt{R_i}}\right)^2\le\left(\sum_iR_i\right)D(v).
\end{equation}
Equality holds for $\Delta_i=R_i/\sum_jR_j$. These drops add up to one, so this profile is allowed. Thus $k=1/\sum_iR_i$.

\textbf{Control coefficients.} Changing $k_i$ at fixed equilibrium constants changes $G_i$ and no other conductance. The minimizing profile shifts as well, but $D$ is stationary there, so the shift does not contribute to the first derivative:
\begin{equation}
\frac{\partial k}{\partial G_i}=\Delta_i^2,\qquad X_i=\frac{G_i}{k}\frac{\partial k}{\partial G_i}=\frac{G_i\Delta_i^2}{k}.
\end{equation}
Summing gives $\sum_iX_i=D_{\min}/k=1$. With $G_i\Delta_i=k$ the coefficient reduces to $X_i=\Delta_i=R_i/\sum_jR_j$. The control coefficient of a step is thus its share of the total drop in scaled activity.

\textbf{Error bound.} Equilibrating all steps except $m$ means $\Delta_m=1$ and all other drops zero. This is an allowed trial profile with $D=G_m$, and $G_m$ is also the rate constant of the one-step approximation. A trial value cannot lie below the minimum, so $k\le G_m$. Now choose $m$ with the smallest conductance, which is the largest resistance and the largest $X_i$. Then for every allowed profile
\begin{equation}
D(v)\ge G_m\sum_{i=1}^{n}\Delta_i^2\ge\frac{G_m}{n}\left(\sum_{i=1}^{n}\Delta_i\right)^2=\frac{G_m}{n}.
\end{equation}
Applied to the minimum, this gives $k\ge G_m/n$. Together the two inequalities read
\begin{equation}
1\le\frac{G_m}{k}=\frac{1}{X_{\max}}\le n .
\end{equation}

\subsection*{What each route assumes}

\textbf{Both routes} assume a single sequence of steps, each first order in the surface species, with positive finite $k_i$ and $K_i$. They also assume steady coverages, fixed activities of gas, vacancies, lattice oxygen and electrons, and a bare-site fraction set to one.

The last premise can be checked. If the bare fraction $\varphi$ is retained, both end values $\theta_0$ and $\theta_n$ are multiplied by $\varphi$. The balances are linear, so all coverages and the rate are multiplied by $\varphi$ too. With $\theta_i$ from the trace solution, the site balance gives
\begin{equation}
\varphi=\frac{1}{1+\sum_{i=1}^{n-1}\theta_i},\qquad \theta_i=P_i\left(a-r\sum_{j=1}^{i}R_j\right).
\end{equation}
For your parameters $\varphi=$ 0.9904. Since $\varphi$ depends on the $k_i$, the retained site balance adds $\partial\ln\varphi/\partial\ln k_i$ to each $X_i$.

\textbf{Derivation 1} needs a common net rate through all steps for its sum. The signs of the resistances enter at the end, where positive $R_i$ turn $\sum_iX_i=1$ into the bound.

\textbf{Derivation 2} needs positive conductances from the start, because they make the steady profile a minimum. It also needs the same $G_i$ in the balances of both neighbouring intermediates, which the scaling by $P_i$ provides. In return, both sides of the inequality for $G_m/k$ follow from trial profiles and a lower estimate of $D$, without solving for the coverages.